**Nicolson-Ross-Weir inversion near half-wavelength thickness**

The program tests the recovery of relative permittivity ε and permeability μ from the reflection S11 and transmission S21 of a slab in a TEM line. Here z = √(μ/ε) is the relative wave impedance, g = jk0L√(εμ) the propagation exponent for thickness L, with the two roots chosen so that their product is μ, and P = exp(−g); near P² = 1 the data lose z but keep g. The S-parameters are computed from a matrix exponential of the field equations, and the program asserts that they agree with the closed forms and that the inversion returns the ε and μ of a lossy magnetic sample. It also asserts that the derived error formulas agree with an inverted finite-difference Jacobian and with small random errors. Further assertions cover the height and width of the error peak and the lossless half-wave limit, where z² becomes a ratio of measurement errors. For a 20 mm PTFE-like bead in a line with lossless walls and errors of 10⁻³, the output shows a median ε' of about 1.00 at half-wave from the full inversion, against a true 2.05, while the route that assumes μ = 1 gives 2.050. The last lines size an air gap, wall loss, a position error and the TE11 cutoff for the same bead.

## Numerical verification

```python
"""
Nicolson-Ross-Weir inversion of a slab in a TEM line, and its conditioning.

Result under test: S11 and S21 of a slab give its relative permittivity eps
and permeability mu, but near P^2 = 1 (half-wave thickness, low loss) the
wave impedance z is lost while the propagation exponent g stays well known.

Symbols (time factor exp(+j w t), eps = eps' - j eps''):
  k0 = w/c, L = thickness, n = sqrt(eps mu), z = mu/n
  g = j k0 L n, P = exp(-g), refl = (z-1)/(z+1)
  sigma = rms size of an additive complex error in S11 and in S21
"""
import numpy as np
from scipy.constants import c, mu_0, epsilon_0, pi
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import ive, jvp, yvp

L = 20e-3                      # bead length, m
EPS_REAL, TAN_D = 2.05, 3e-4   # rough PTFE-like values
EPS = EPS_REAL * (1 - 1j * TAN_D)
SIGMA = 1e-3                   # rough analyser error
R_IN, R_OUT = 1.52e-3, 3.5e-3  # 7 mm coaxial line radii, m
WALL_COND = 4e7                # rough wall conductivity, S/m
GAP, SHIFT = 10e-6, 0.05e-3    # air gap and position error, m
LIMIT = 0.05                   # relative error that bounds the bad band


def wavenumber(freq):
    return 2 * pi * freq / c


def s_from_fields(eps, mu, freq):
    """Integrate the field equations through the slab and match outside."""
    m = expm(-1j * wavenumber(freq) * L * np.array([[0, mu], [eps, 0]]))
    lhs = np.column_stack([m[:, 0] - m[:, 1], [-1, -1]])
    return np.linalg.solve(lhs, -(m[:, 0] + m[:, 1]))


def slab_constants(eps, mu, freq):
    n = np.sqrt(eps * mu + 0j)
    z = mu / n
    g = 1j * wavenumber(freq) * L * n
    return z, g, (z - 1) / (z + 1), np.exp(-g)


def nrw(s11, s21, freq, phase_guess):
    """Inversion; phase_guess selects the branch of the logarithm."""
    x = (1 + s11**2 - s21**2) / (2 * s11)
    refl = x + np.sqrt(x * x - 1 + 0j)
    refl = np.where(np.abs(refl) > 1, 1 / refl, refl)
    p = (s11 + s21 - refl) / (1 - (s11 + s21) * refl)
    g = -np.log(p)
    g = g + 2j * pi * np.round((phase_guess - g.imag) / (2 * pi))
    z = (1 + refl) / (1 - refl)
    g_air = 1j * wavenumber(freq) * L
    return g / (g_air * z), g * z / g_air, g


def delay_phase(eps, mu, freq, step=0.005):
    """Electrical length from the phase slope of noise-free computed data."""
    ph = []
    for f in (freq * (1 - step), freq * (1 + step)):
        ph.append(nrw(*s_from_fields(eps, mu, f), f, 0.0)[2].imag)
    return ((ph[1] - ph[0]) % (2 * pi)) / (2 * step)


def error_rows(eps, mu, freq):
    """Derived response of ln eps and ln mu to (dS11, dS21)."""
    z, g, r, p = slab_constants(eps, mu, freq)
    dlnz = np.array([2 * (1 + r*r*p*p), 4*r*p]) / ((1 - r*r) * (1 - p*p))
    dg = -np.array([2*r*p, 1 + r*r*p*p]) / (p * (1 - r*r))
    return np.array([dg / g - dlnz, dg / g + dlnz])


def numeric_rows(eps, mu, freq, h=1e-5):
    """Same response from the inverted Jacobian of the field solution."""
    up, dn = np.exp(h), np.exp(-h)
    col_e = s_from_fields(eps*up, mu, freq) - s_from_fields(eps*dn, mu, freq)
    col_m = s_from_fields(eps, mu*up, freq) - s_from_fields(eps, mu*dn, freq)
    return np.linalg.inv(np.column_stack([col_e, col_m]) / (2 * h))


# --- closed forms and inversion on a lossy magnetic sample ---
eps_t, mu_t = 6 - 0.8j, 1.6 - 0.5j
for f in (1e9, 2.3e9, 4.1e9, 5.2e9):
    s11, s21 = s_from_fields(eps_t, mu_t, f)
    z, g, r, p = slab_constants(eps_t, mu_t, f)
    assert abs(s11 - r * (1 - p*p) / (1 - r*r*p*p)) < 1e-10
    assert abs(s21 - p * (1 - r*r) / (1 - r*r*p*p)) < 1e-10
    z_even = (1 + s11 + s21) / (1 - s11 - s21)
    z_odd = (1 + s11 - s21) / (1 - s11 + s21)
    assert abs(z_even - z / np.tanh(g / 2)) < 1e-8
    assert abs(z_odd - z * np.tanh(g / 2)) < 1e-8
    e_out, m_out, _ = nrw(s11, s21, f, delay_phase(eps_t, mu_t, f))
    assert abs(e_out - eps_t) < 1e-7 and abs(m_out - mu_t) < 1e-7
    assert np.allclose(error_rows(eps_t, mu_t, f),
                       numeric_rows(eps_t, mu_t, f), rtol=1e-5, atol=1e-6)

# --- example bead: half-wave frequency and impedance blindness ---
f1 = c / (2 * L * np.sqrt(EPS).real)
f_lossless = c / (2 * L * np.sqrt(EPS_REAL))
for m in (1, 2):
    same_n = [s_from_fields(EPS_REAL / q, q, m * f_lossless) for q in (1, 2)]
    assert np.allclose(same_n[0], same_n[1], atol=1e-10)
    assert np.allclose(same_n[0], [0, (-1)**m], atol=1e-10)
apart = [s_from_fields(EPS_REAL / q, q, 0.5 * f_lossless) for q in (1, 2)]
assert abs(apart[0][0] - apart[1][0]) > 0.1

# --- peak gain and width of the bad band ---
r0 = (1 - np.sqrt(EPS_REAL)) / (1 + np.sqrt(EPS_REAL))
K = np.sqrt(16 * r0**2 + 4 * (1 + r0**2)**2) / (1 - r0**2)
for tan_d in (3e-3, 3e-4, 1e-4):
    e = EPS_REAL * (1 - 1j * tan_d)
    for m in (1, 2):
        f = m * c / (2 * L * np.sqrt(e).real)
        num = np.linalg.norm(numeric_rows(e, 1.0, f)[0])
        assert abs(num * m * pi * tan_d / K - 1) < 0.015
half_width = {}
for m in (1, 2):
    def excess(x, m=m):
        rows = numeric_rows(EPS, 1.0, m * f1 * (1 + x))
        return SIGMA * np.linalg.norm(rows[0]) - LIMIT
    num = 0.5 * (brentq(excess, 1e-3, 0.2) - brentq(excess, -0.2, -1e-3))
    half_width[m] = num * m * f1
    assert abs(num / (SIGMA * K / (2 * pi * m * LIMIT)) - 1) < 0.03

# --- random errors: small ones follow the linear law ---
rng = np.random.default_rng(7)


def noise(size, sigma):
    pair = rng.standard_normal((2, size)) + 1j * rng.standard_normal((2, size))
    return sigma * pair / np.sqrt(2)


for f in (0.5 * f1, f1, 2 * f1):
    s = s_from_fields(EPS, 1.0, f)
    d = noise(20000, 1e-7)
    e_out = nrw(s[0] + d[0], s[1] + d[1], f, delay_phase(EPS, 1.0, f))[0]
    rms = np.sqrt(np.mean(np.abs(e_out / EPS - 1)**2))
    assert abs(rms / (1e-7 * np.linalg.norm(error_rows(EPS, 1.0, f)[0]))
               - 1) < 0.03

# --- lossless half-wave point: z^2 is a ratio of errors, g is not ---
for d11, d21 in ((1e-5 + 2e-5j, 3e-5 - 1e-5j), (-2e-5j, 1e-5 + 1e-5j)):
    e_out, m_out, g_out = nrw(d11, -1 + d21, f_lossless, pi)
    ratio = (d21 + d11) / (d21 - d11)
    assert abs(m_out / e_out / ratio - 1) < 1e-3
    assert abs((g_out - 1j * pi)**2 / (d21**2 - d11**2) - 1) < 1e-3

# --- realistic errors ---
table = []
for label, ratio in (("quarter-wave", 0.5), ("5% above half-wave", 1.05),
                     ("half-wave", 1.0), ("full-wave", 2.0)):
    f = ratio * f1
    s = s_from_fields(EPS, 1.0, f)
    d = noise(40000, SIGMA)
    e_out, _, g_out = nrw(s[0] + d[0], s[1] + d[1], f,
                          delay_phase(EPS, 1.0, f))
    e_fix = -(g_out / (wavenumber(f) * L))**2
    if label == "half-wave":
        assert np.median(np.abs(e_out / EPS - 1)) > 0.2
        assert np.median(np.abs(e_fix / EPS - 1)) < 3 * SIGMA
        loss_fix = np.percentile(-e_fix.imag / e_fix.real, [16, 84])
    table.append((label, f, np.percentile(e_out.real, [16, 50, 84]),
                  np.percentile(e_fix.real, [16, 50, 84])))

# --- branch choice at three quarter-waves ---
f34 = 1.5 * f1
s34 = s_from_fields(EPS, 1.0, f34)
phase34 = delay_phase(EPS, 1.0, f34)
eps_wrong = nrw(*s34, f34, 0.0)[0].real
eps_right = nrw(*s34, f34, phase34)[0].real
assert abs(eps_right - EPS_REAL) < 1e-6 and abs(eps_wrong - EPS_REAL) > 1

# --- neglected effects for this bead ---
log_all = np.log(R_OUT / R_IN)
log_gap = np.log((R_IN + GAP) / R_IN)
eps_gap = log_all / (log_gap + (log_all - log_gap) / EPS_REAL)
series = (quad(lambda q: 1 / q, R_IN, R_IN + GAP)[0]
          + quad(lambda q: 1 / (EPS_REAL * q), R_IN + GAP, R_OUT)[0])
assert abs(log_all / series - eps_gap) < 1e-8

omega1 = 2 * pi * f1
r_surf = np.sqrt(omega1 * mu_0 / (2 * WALL_COND))
kap = np.sqrt(1j * omega1 * mu_0 * WALL_COND)
r_wire = (kap / (2 * pi * R_IN * WALL_COND)
          * ive(0, kap * R_IN) / ive(1, kap * R_IN)).real
assert abs(r_wire / (r_surf / (2 * pi * R_IN)) - 1) < 1e-3
wall_tan = r_surf * (1 / R_IN + 1 / R_OUT) / (omega1 * mu_0 * log_all)
mu_wall = 1 + (1 - 1j) * wall_tan
gain_peak = np.linalg.norm(error_rows(EPS, 1.0, f1)[0])
gain_wall = max(np.linalg.norm(error_rows(EPS, mu_wall, f1 * (1 + x))[0])
                for x in np.linspace(-2e-3, 2e-3, 401))
assert abs(gain_wall * pi * (TAN_D + wall_tan) / K - 1) < 0.02

shift_tan = {}
for ratio in (0.5, 1.0):
    f = ratio * f1
    s = s_from_fields(EPS, 1.0, f)
    turn = -2j * wavenumber(f) * SHIFT
    e_out = nrw(s[0] * np.exp(turn), s[1], f, ratio * pi)[0]
    shift_tan[ratio] = -e_out.imag / e_out.real
    if ratio == 1.0:
        dlnz = 2 * r0 * (1 + r0**2) / (1 - r0**2)**2 * turn
        assert abs(np.log(e_out / EPS) + dlnz) < 0.03 * abs(dlnz)


def te11(k):
    return (jvp(1, k * R_IN) * yvp(1, k * R_OUT)
            - jvp(1, k * R_OUT) * yvp(1, k * R_IN))


k_mean = 2 / (R_IN + R_OUT)
f_te11 = brentq(te11, 0.8 * k_mean, 1.2 * k_mean) * c / (
    2 * pi * np.sqrt(EPS_REAL))
assert f_te11 > 2 * f1

# --- output ---
print(f"bead length: {L*1e3:.1f} mm")
print(f"eps' (input): {EPS_REAL:.3f}, tan delta (input): {TAN_D:.1e}")
print(f"rms error of S11 and S21: {SIGMA:.1e}")
print(f"line radii: {R_IN*1e3:.2f} and {R_OUT*1e3:.2f} mm")
print(f"first half-wave frequency: {f1/1e9:.4f} GHz")
print(f"second half-wave frequency: {2*f1/1e9:.4f} GHz")
print(f"face reflection Gamma (lossless): {r0:.4f}")
for name, ratio in (("quarter-wave", 0.5), ("half-wave", 1.0)):
    s = s_from_fields(EPS, 1.0, ratio * f1)
    p = slab_constants(EPS, 1.0, ratio * f1)[3]
    gain = np.linalg.norm(error_rows(EPS, 1.0, ratio * f1)[0])
    print(f"{name}: |S11| = {abs(s[0]):.3e}, |S21| = {abs(s[1]):.5f}")
    print(f"{name}: |1-P^2| = {abs(1-p*p):.3e}, eps error gain = {gain:.4g}")
print(f"factor K: {K:.4f}")
print(f"K/(pi tan delta): {K/(pi*TAN_D):.4g}")
for m in (1, 2):
    print(f"half-width of band with >{LIMIT*100:.0f}% error, m={m}: "
          f"{half_width[m]/1e6:.1f} MHz")
print("eps' percentiles 16/50/84 with the rms error above:")
for label, f, full, fixed in table:
    print(f" {label}, {f/1e9:.3f} GHz")
    print("   full inversion: " + " / ".join(f"{v:.4f}" for v in full))
    print("   mu = 1 route:   " + " / ".join(f"{v:.4f}" for v in fixed))
print(f"tan delta, mu = 1 route, half-wave, 16/84 percentiles: "
      f"{loss_fix[0]:.2e} / {loss_fix[1]:.2e}")
print(f"three quarter-waves, {f34/1e9:.3f} GHz: phase from delay = "
      f"{phase34/pi:.4f} pi rad")
print(f" eps' on principal branch: {eps_wrong:.4f}, "
      f"on delay branch: {eps_right:.4f}")
print(f"air gap {GAP*1e6:.0f} um at inner conductor: eps' seen = {eps_gap:.4f}"
      f" ({100*(eps_gap/EPS_REAL-1):.2f} %)")
print(f"wall conductivity (rough): {WALL_COND:.1e} S/m")
print(f"wall loss as a loss tangent at half-wave: {wall_tan:.2e}")
print(f"peak eps error gain without / with wall loss: "
      f"{gain_peak:.4g} / {gain_wall:.4g}")
print(f"position error {SHIFT*1e3:.2f} mm: apparent tan delta, full inversion")
print(f" quarter-wave: {shift_tan[0.5]:.2e}, half-wave: {shift_tan[1.0]:.2e}")
print(f"TE11 cutoff in the filled line: {f_te11/1e9:.2f} GHz")
print("all good")
```

It prints:

```
bead length: 20.0 mm
eps' (input): 2.050, tan delta (input): 3.0e-04
rms error of S11 and S21: 1.0e-03
line radii: 1.52 and 3.50 mm
first half-wave frequency: 5.2346 GHz
second half-wave frequency: 10.4692 GHz
face reflection Gamma (lossless): -0.1776
quarter-wave: |S11| = 3.442e-01, |S21| = 0.93867
quarter-wave: |1-P^2| = 2.000e+00, eps error gain = 1.263
half-wave: |S11| = 1.727e-04, |S21| = 0.99950
half-wave: |1-P^2| = 9.420e-04, eps error gain = 2391
factor K: 2.2529
K/(pi tan delta): 2390
half-width of band with >5% error, m=1: 37.5 MHz
half-width of band with >5% error, m=2: 37.5 MHz
eps' percentiles 16/50/84 with the rms error above:
 quarter-wave, 2.617 GHz
   full inversion: 2.0482 / 2.0500 / 2.0518
   mu = 1 route:   2.0481 / 2.0500 / 2.0520
 5% above half-wave, 5.496 GHz
   full inversion: 2.0399 / 2.0498 / 2.0600
   mu = 1 route:   2.0490 / 2.0500 / 2.0510
 half-wave, 5.235 GHz
   full inversion: 0.3789 / 1.0045 / 1.7322
   mu = 1 route:   2.0488 / 2.0500 / 2.0512
 full-wave, 10.469 GHz
   full inversion: 0.6012 / 1.2475 / 1.9694
   mu = 1 route:   2.0494 / 2.0500 / 2.0506
tan delta, mu = 1 route, half-wave, 16/84 percentiles: -2.59e-04 / 8.60e-04
three quarter-waves, 7.852 GHz: phase from delay = 1.5000 pi rad
 eps' on principal branch: -0.6833, on delay branch: 2.0500
air gap 10 um at inner conductor: eps' seen = 2.0332 (-0.82 %)
wall conductivity (rough): 4.0e+07 S/m
wall loss as a loss tangent at half-wave: 6.22e-04
peak eps error gain without / with wall loss: 2391 / 778.8
position error 0.05 mm: apparent tan delta, full inversion
 quarter-wave: 2.19e-03, half-wave: 4.58e-03
TE11 cutoff in the filled line: 13.55 GHz
all good
```
